# Hydrogen in one, two and three optimised Gaussians: a numerical check

```python
# Hydrogen ground state in n = 1, 2, 3 energy-optimised s Gaussians.
# Result under test: for n = 1 the best exponent is 8/(9 pi) and the energy
# is -4/(3 pi) hartree; for n = 2, 3 the energy error falls faster than the
# errors of the wavefunction at the nucleus and of <r^2>.
# Symbols: phi = normalised trial function, psi = exp(-r)/sqrt(pi) = exact,
# S, T, V, R2 = overlap, kinetic, nuclear-attraction and r^2 matrices,
# delta = phi - psi.  Atomic units (hartree, bohr), infinite nuclear mass.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
E_EXACT, R2_EXACT = -0.5, 3.0
PSI0_EXACT = 1 / np.sqrt(np.pi)


def radial_grid(low, high, points=300):
    """Nodes and weights for the volume integral of a spherical function."""
    x, w = np.polynomial.legendre.leggauss(points)
    u = (x + 1) / 2
    r = low + (high - low) * u**2
    return r, w * (high - low) * u * 4 * np.pi * r**2


def matrices(exps):
    """Closed-form matrices between normalised s Gaussians."""
    p = exps[:, None] + exps[None, :]
    norm = (2 * exps / np.pi) ** 0.75
    nn = np.outer(norm, norm)
    S = nn * (np.pi / p) ** 1.5
    T = 3 * np.outer(exps, exps) * S / p
    V = -2 * np.pi * nn / p
    R2 = 1.5 * S / p
    return S, T, V, R2


def exponents(x):
    """Positive, increasing exponents from unconstrained parameters."""
    return np.exp(x[0]) * np.cumprod(np.r_[1.0, 1 + np.exp(x[1:])])


def lowest_energy(x):
    S, T, V, _ = matrices(exponents(x))
    return eigh(T + V, S, eigvals_only=True)[0]


def optimise(n):
    runs = []
    for low, ratio in [(0.1, 3.0), (0.2, 5.0), (0.3, 8.0), (0.15, 6.0)]:
        start = np.r_[np.log(low), np.full(n - 1, np.log(ratio - 1))]
        runs.append(minimize(lowest_energy, start, method="BFGS",
                             jac="3-point", options={"gtol": 1e-8}))
    best = min(runs, key=lambda run: run.fun)
    hits = sum(abs(run.fun - best.fun) < 1e-8 for run in runs)
    return exponents(best.x), hits, len(runs)


def scaled_shape_energy(x, n, r, w):
    """Best energy of a shape over all stretchings, by quadrature only."""
    k = np.exp(np.r_[0.0, np.cumsum(x[:n - 1])])
    d = np.r_[1.0, x[n - 1:]]
    g = np.exp(-np.outer(r**2, k))
    f = g @ d
    slope = -2 * r * (g @ (d * k))
    norm = w @ f**2
    kin = 0.5 * (w @ slope**2) / norm
    pot = -(w @ (f**2 / r)) / norm
    return -pot**2 / (4 * kin)


# One Gaussian: symbolic integration from the definitions
a, rs = sp.symbols("a r", positive=True)
f = sp.exp(-a * rs**2)


def integral(expression):
    return sp.integrate(sp.expand(4 * sp.pi * rs**2 * expression),
                        (rs, 0, sp.oo))


norm_s = integral(f**2)
energy_s = sp.simplify((integral(sp.diff(f, rs)**2 / 2)
                        - integral(f**2 / rs)) / norm_s)
a_best = sp.Rational(8, 9) / sp.pi
assert abs(float(sp.N(sp.diff(energy_s, a).subs(a, a_best), 30))) < 1e-14
assert float(sp.N(sp.diff(energy_s, a, 2).subs(a, a_best))) > 0
assert abs(float(sp.N(energy_s.subs(a, a_best) + 4 / (3 * sp.pi), 30))) < 1e-14

# Matrix elements against quadrature, kinetic part from the Laplacian
r, w = radial_grid(0, 40)
pair = np.array([0.3, 1.7])
g1, g2 = [(2 * q / np.pi)**0.75 * np.exp(-q * r**2) for q in pair]
laplacian_g2 = (4 * pair[1]**2 * r**2 - 6 * pair[1]) * g2
numeric = [w @ (g1 * g2), -0.5 * (w @ (g1 * laplacian_g2)),
           -(w @ (g1 * g2 / r)), w @ (g1 * g2 * r**2)]
assert np.allclose(numeric, [m[0, 1] for m in matrices(pair)],
                   rtol=0, atol=1e-10)

psi = np.exp(-r) / np.sqrt(np.pi)
assert abs(w @ psi**2 - 1) < 1e-10
assert abs(w @ (r**2 * psi**2) - R2_EXACT) < 1e-9
r_in, w_in = radial_grid(0, 0.1)
print(f"exact: E = {E_EXACT:.6f} hartree = {E_EXACT*HARTREE_EV:.4f} eV")
print(f"exact: psi(0) = {PSI0_EXACT:.6f} bohr^-3/2, "
      f"<r^2> = {R2_EXACT:.6f} bohr^2")
print(f"exact: probability inside 0.1 bohr = "
      f"{w_in @ (np.exp(-2*r_in)/np.pi):.6f}")

errors = []
for n in (1, 2, 3):
    exps, hits, total = optimise(n)
    S, T, V, R2 = matrices(exps)
    values, vectors = eigh(T + V, S)
    energy, c = values[0], vectors[:, 0]
    prefactor = (2 * exps / np.pi) ** 0.75
    c = c * np.sign(c @ prefactor)
    phi0, r2 = c @ prefactor, c @ R2 @ c
    kin, pot = c @ T @ c, c @ V @ c

    def trial(x):
        return np.exp(-np.outer(x**2, exps)) @ (c * prefactor)

    phi = trial(r)
    dphi = -2 * r * (np.exp(-np.outer(r**2, exps)) @ (c * prefactor * exps))
    # Energy, norm and <r^2> again, from the function itself
    assert abs(w @ phi**2 - 1) < 1e-9
    assert abs(w @ (dphi**2 / 2 - phi**2 / r) - energy) < 1e-9
    assert abs(w @ (r**2 * phi**2) - r2) < 1e-9
    assert hits >= 2 and energy > E_EXACT
    assert abs(-pot / kin - 2) < 1e-6

    if n == 1:
        assert abs(exps[0] - 8 / (9 * np.pi)) < 1e-6
        assert abs(energy + 4 / (3 * np.pi)) < 1e-11
        assert abs(phi0 - 8 / (3 * np.sqrt(3) * np.pi**1.5)) < 1e-6
        assert abs(r2 - 27 * np.pi / 32) < 1e-5
    else:
        rq, wq = radial_grid(0, 8, 200)
        x = np.r_[np.log([5.0] if n == 2 else [4.0, 5.0]),
                  np.full(n - 1, 1.5)]
        for _ in range(2):
            second = minimize(scaled_shape_energy, x, args=(n, rq, wq),
                              method="Nelder-Mead",
                              options={"xatol": 1e-7, "fatol": 1e-12,
                                       "maxiter": 3000, "maxfev": 5000})
            x = second.x
        assert abs(second.fun - energy) < 1e-7

    # Energy error is exactly quadratic in delta
    delta, ddelta = phi - psi, dphi + psi
    quadratic = w @ (ddelta**2 / 2 + (-1 / r - E_EXACT) * delta**2)
    assert abs(quadratic - (energy - E_EXACT)) < 1e-8
    r2_linear = 2 * (w @ (psi * r**2 * delta))
    r2_quadratic = w @ (r**2 * delta**2)
    assert abs(r2_linear + r2_quadratic - (r2 - R2_EXACT)) < 1e-8
    # Lost overlap and its bound from the gap to the 2s level
    lost = 1 - (w @ (phi * psi))**2
    bound = (energy - E_EXACT) / (-1 / 8 - E_EXACT)
    assert 0 < lost <= bound
    # Flat top at the nucleus, where the exact logarithmic slope is -1
    h = 1e-5
    top = trial(np.array([0.0, h]))
    assert abs((top[1] - top[0]) / (h * top[0])) < 1e-3
    assert abs((np.exp(-h) - 1) / h + 1) < 1e-4
    # Part of the <r^2> error that comes from the outer region
    ro, wo = radial_grid(4, 40)
    outer = wo @ (ro**2 * (trial(ro)**2 - np.exp(-2 * ro) / np.pi))
    assert outer < 0.5 * (r2 - R2_EXACT) < 0
    ratio = trial(np.array([1.0, 5.0])) / (np.exp([-1.0, -5.0]) * PSI0_EXACT)

    e_err = 100 * (energy - E_EXACT) / abs(E_EXACT)
    p_err = 100 * (phi0 / PSI0_EXACT - 1)
    r_err = 100 * (r2 / R2_EXACT - 1)
    errors.append([abs(e_err), abs(p_err), abs(r_err)])
    print(f"n={n}: exponents (bohr^-2) = "
          + ", ".join(f"{q:.5f}" for q in exps))
    print(f"n={n}: coefficients of normalised Gaussians = "
          + ", ".join(f"{q:.5f}" for q in c))
    print(f"n={n}: starts reaching this minimum = {hits} of {total}")
    print(f"n={n}: E = {energy:.6f} hartree = {energy*HARTREE_EV:.4f} eV")
    print(f"n={n}: T = {kin:.6f}, V = {pot:.6f} hartree, "
          f"-V/T = {-pot/kin:.6f}")
    print(f"n={n}: phi(0) = {phi0:.6f} bohr^-3/2, <r^2> = {r2:.6f} bohr^2")
    print(f"n={n}: E error = {energy-E_EXACT:.6f} hartree, "
          f"relative to |E exact| = {e_err:.3f} %")
    print(f"n={n}: phi(0) error = {p_err:.2f} %, <r^2> error = {r_err:.2f} %")
    print(f"n={n}: lost squared overlap = {lost:.6f}, bound = {bound:.6f}")
    print(f"n={n}: <r^2> error (bohr^2): linear = {r2_linear:.5f}, "
          f"quadratic = {r2_quadratic:.5f}")
    print(f"n={n}: <r^2> error (bohr^2): total = {r2-R2_EXACT:.5f}, "
          f"from r > 4 bohr = {outer:.5f}")
    print(f"n={n}: phi/psi at 1 bohr = {ratio[0]:.4f}, "
          f"at 5 bohr = {ratio[1]:.4f}")
    if n == 2:
        H = T + V
        poly = [1 - S[0, 1]**2,
                2 * H[0, 1] * S[0, 1] - H[0, 0] - H[1, 1],
                H[0, 0] * H[1, 1] - H[0, 1]**2]
        roots = np.sort(np.roots(poly))
        assert np.allclose(roots, values, rtol=0, atol=1e-10)
        print(f"n=2: S12 = {S[0,1]:.6f}")
        print(f"n=2: H11 = {H[0,0]:.6f}, H12 = {H[0,1]:.6f}, "
              f"H22 = {H[1,1]:.6f} hartree")
        print("n=2: secular A E^2 + B E + C, A = "
              f"{poly[0]:.6f}, B = {poly[1]:.6f} hartree, "
              f"C = {poly[2]:.6f} hartree^2")
        print(f"n=2: secular roots = {roots[0]:.6f}, {roots[1]:.6f} hartree")

errors = np.array(errors)
assert np.all(np.diff(errors, axis=0) < 0)
reduction = errors[0] / errors[2]
assert reduction[0] > reduction[1] and reduction[0] > reduction[2]
print("error reduction factor from n=1 to n=3: "
      f"E {reduction[0]:.2f}, phi(0) {reduction[1]:.2f}, "
      f"<r^2> {reduction[2]:.2f}")
print("OK")
```

Running it gives:

```
exact: E = -0.500000 hartree = -13.6057 eV
exact: psi(0) = 0.564190 bohr^-3/2, <r^2> = 3.000000 bohr^2
exact: probability inside 0.1 bohr = 0.001148
n=1: exponents (bohr^-2) = 0.28294
n=1: coefficients of normalised Gaussians = 1.00000
n=1: starts reaching this minimum = 4 of 4
n=1: E = -0.424413 hartree = -11.5489 eV
n=1: T = 0.424413, V = -0.848826 hartree, -V/T = 2.000000
n=1: phi(0) = 0.276492 bohr^-3/2, <r^2> = 2.650719 bohr^2
n=1: E error = 0.075587 hartree, relative to |E exact| = 15.117 %
n=1: phi(0) error = -50.99 %, <r^2> error = -11.64 %
n=1: lost squared overlap = 0.043165, bound = 0.201565
n=1: <r^2> error (bohr^2): linear = -0.74090, quadratic = 0.39162
n=1: <r^2> error (bohr^2): total = -0.34928, from r > 4 bohr = -0.29144
n=1: phi/psi at 1 bohr = 1.0039, at 5 bohr = 0.0616
n=2: exponents (bohr^-2) = 0.20153, 1.33250
n=2: coefficients of normalised Gaussians = 0.82123, 0.27440
n=2: starts reaching this minimum = 4 of 4
n=2: E = -0.485813 hartree = -13.2196 eV
n=2: T = 0.485813, V = -0.971625 hartree, -V/T = 2.000000
n=2: phi(0) = 0.418596 bohr^-3/2, <r^2> = 2.796989 bohr^2
n=2: E error = 0.014187 hartree, relative to |E exact| = 2.837 %
n=2: phi(0) error = -25.81 %, <r^2> error = -6.77 %
n=2: lost squared overlap = 0.006693, bound = 0.037833
n=2: <r^2> error (bohr^2): linear = -0.33484, quadratic = 0.13183
n=2: <r^2> error (bohr^2): total = -0.20301, from r > 4 bohr = -0.23777
n=2: phi/psi at 1 bohr = 1.0017, at 5 bohr = 0.3003
n=2: S12 = 0.555327
n=2: H11 = -0.414079, H12 = -0.484469, H22 = 0.156690 hartree
n=2: secular A E^2 + B E + C, A = 0.691612, B = -0.280689 hartree, C = -0.299592 hartree^2
n=2: secular roots = -0.485813, 0.891660 hartree
n=3: exponents (bohr^-2) = 0.15138, 0.68129, 4.50036
n=3: coefficients of normalised Gaussians = 0.64768, 0.40788, 0.07048
n=3: starts reaching this minimum = 4 of 4
n=3: E = -0.496979 hartree = -13.5235 eV
n=3: T = 0.496979, V = -0.993959 hartree, -V/T = 2.000000
n=3: phi(0) = 0.485216 bohr^-3/2, <r^2> = 2.922600 bohr^2
n=3: E error = 0.003021 hartree, relative to |E exact| = 0.604 %
n=3: phi(0) error = -14.00 %, <r^2> error = -2.58 %
n=3: lost squared overlap = 0.001247, bound = 0.008055
n=3: <r^2> error (bohr^2): linear = -0.11341, quadratic = 0.03601
n=3: <r^2> error (bohr^2): total = -0.07740, from r > 4 bohr = -0.12309
n=3: phi/psi at 1 bohr = 1.0036, at 5 bohr = 0.6696
error reduction factor from n=1 to n=3: E 25.02, phi(0) 3.64, <r^2> 4.51
OK
```
